# The exact Coulomb scattering wave is finite in the forward direction: a numerical check

```python
"""
Result under test: the exact Coulomb scattering wave
    psi = N exp(ikz) M(-i eta, 1, i u),  u = k (r - z),
    N = exp(-pi eta/2) Gamma(1 + i eta),
has on the forward axis the finite density
    C2 = 2 pi eta / (exp(2 pi eta) - 1)   (Sommerfeld factor),
which is the global maximum (attraction) or minimum (repulsion).
Rutherford's scattered wave is only the large-u form of one part of psi.
Symbols: k wave number, eta Coulomb parameter (> 0 repulsive),
r distance from the centre, z coordinate along the beam.
Atomic units inside: lengths in a0, mass 1, potential eta*k/r.
M and U are the Kummer and Tricomi confluent functions.
"""
import math
import mpmath as mp
from scipy import constants
from scipy.optimize import brentq

mp.mp.dps = 25
I1 = mp.mpc(0, 1)


def sommerfeld(eta):
    return 2 * mp.pi * eta / mp.expm1(2 * mp.pi * eta)


def norm(eta):
    return mp.exp(-mp.pi * eta / 2) * mp.gamma(1 + I1 * eta)


def sigma(l, eta):
    return mp.im(mp.loggamma(l + 1 + I1 * eta))


def kummer(eta, u):
    return mp.hyp1f1(-I1 * eta, 1, I1 * u)


def psi_closed(eta, k, x, y, z):
    r = mp.sqrt(x * x + y * y + z * z)
    return norm(eta) * mp.exp(I1 * k * z) * kummer(eta, k * (r - z))


def density(eta, u):
    return abs(norm(eta) * kummer(eta, u)) ** 2


def incident_part(eta, u):
    return mp.exp(mp.pi * eta / 2) * mp.hyperu(-I1 * eta, 1, I1 * u)


def scattered_part(eta, u):
    phase = mp.exp(I1 * (u + 2 * sigma(0, eta)))
    return (I1 * eta * mp.exp(mp.pi * eta / 2) * phase
            * mp.hyperu(1 + I1 * eta, 1, -I1 * u))


def two_term_density(eta, u):
    log_phase = eta * mp.log(u)
    plane = mp.exp(I1 * log_phase)
    wave = -eta / u * mp.exp(I1 * (u - log_phase + 2 * sigma(0, eta)))
    return abs(plane + wave) ** 2


def rutherford_ratio(eta, u):
    return abs(scattered_part(eta, u)) ** 2 * u ** 2 / eta ** 2


def partial_wave_sum(eta, k, r, cosine, l_max=40):
    total = mp.mpc(0)
    p_old, p_now = mp.mpf(0), mp.mpf(1)
    for l in range(l_max + 1):
        radial = mp.re(mp.coulombf(l, eta, k * r)) / (k * r)
        total += ((2 * l + 1) * I1 ** l * mp.exp(I1 * sigma(l, eta))
                  * radial * p_now)
        p_next = ((2 * l + 1) * cosine * p_now - l * p_old) / (l + 1)
        p_old, p_now = p_now, p_next
    return total


# The closed form solves the Schroedinger equation (finite differences).
k_test = mp.mpf("0.8")
point = [mp.mpf("0.7"), mp.mpf("-0.4"), mp.mpf("1.1")]
step = mp.mpf("1e-5")
for eta in (mp.mpf("-1.25"), mp.mpf("0.6")):
    centre = psi_closed(eta, k_test, *point)
    laplacian = mp.mpc(0)
    for axis in range(3):
        for sign in (1, -1):
            moved = list(point)
            moved[axis] += sign * step
            laplacian += psi_closed(eta, k_test, *moved) - centre
    laplacian /= step ** 2
    distance = mp.sqrt(sum(c * c for c in point))
    residual = (-laplacian / 2 + eta * k_test / distance * centre
                - k_test ** 2 / 2 * centre)
    assert abs(residual) < 1e-8

# Partial waves give the closed form off axis and C2 on the axis.
k = mp.mpf(1)
electron, positron = mp.mpf(-1), mp.mpf(1)
axis_sums = {}
for eta in (electron, positron):
    for r in (mp.mpf(2), mp.mpf(8)):
        on_axis = partial_wave_sum(eta, k, r, mp.mpf(1))
        axis_sums[(int(eta), int(r))] = abs(on_axis) ** 2
        assert abs(abs(on_axis) ** 2 - sommerfeld(eta)) < 1e-12
    cosine = mp.mpf("0.3")
    off_axis = partial_wave_sum(eta, k, r, cosine)
    closed = psi_closed(eta, k, r * mp.sqrt(1 - cosine ** 2), 0, r * cosine)
    assert abs(off_axis - closed) < 1e-12
    ahead = partial_wave_sum(eta, k, r + step, mp.mpf(1))
    behind = partial_wave_sum(eta, k, r - step, mp.mpf(1))
    slope = (ahead - behind) / (2 * step)
    current = mp.im(mp.conj(on_axis) * slope) / k
    assert abs(current - sommerfeld(eta)) < 1e-8

# Integral identity that makes the axis value a global extremum.
for eta in (electron, positron, mp.mpf("0.6")):
    def slope_squared(u, eta=eta):
        return abs(eta * mp.hyp1f1(1 - I1 * eta, 2, I1 * u)) ** 2
    end = mp.mpf(12)
    integral = mp.quad(slope_squared, [0, 3, 6, 9, 12])
    left = eta * (abs(kummer(eta, end)) ** 2 - 1)
    assert abs(left - end * slope_squared(end) - integral) < 1e-10
    for j in range(1, 121):
        u = mp.mpf(j) / 2
        assert eta * (abs(kummer(eta, u)) ** 2 - 1) > 0

# The exact split, its logarithms near the axis, and its far form.
for eta in (electron, positron, mp.mpf("0.6")):
    for u in (mp.mpf("0.01"), mp.mpf(2), mp.mpf(30)):
        whole = norm(eta) * kummer(eta, u)
        parts = incident_part(eta, u) + scattered_part(eta, u)
        assert abs(whole - parts) < 1e-12
    u_a, u_b = mp.mpf("1e-8"), mp.mpf("1e-10")
    log_span = mp.log(u_a / u_b)
    for part in (incident_part, scattered_part):
        log_slope = abs(part(eta, u_a) - part(eta, u_b)) / log_span
        assert abs(log_slope - abs(eta) / mp.sqrt(sommerfeld(eta))) < 1e-5

    r, theta = mp.mpf(10000), mp.pi / 3
    half_sine2 = mp.sin(theta / 2) ** 2
    u = k * r * (1 - mp.cos(theta))
    amplitude = (-eta / (2 * k * half_sine2)
                 * mp.exp(I1 * (2 * sigma(0, eta)
                                - eta * mp.log(half_sine2))))
    rutherford_wave = (amplitude / r
                       * mp.exp(I1 * (k * r - eta * mp.log(2 * k * r))))
    exact_wave = scattered_part(eta, u) * mp.exp(I1 * k * r * mp.cos(theta))
    relative_error = abs(exact_wave / rutherford_wave - 1)
    assert abs(relative_error * u - (1 + eta ** 2)) < 0.01

    u = mp.mpf(10000)
    second = u ** 2 * (rutherford_ratio(eta, u) - 1 - 4 * eta / u)
    assert abs(second - (15 * eta ** 2 - 3)) < 0.1

    largest = mp.mpf(0)
    for j in range(80):
        u = 3000 + 2 * mp.pi * j / 80
        gap = abs(density(eta, u) - two_term_density(eta, u))
        largest = max(largest, gap * u ** 2)
    predicted = eta ** 2 + 2 * abs(eta) * mp.sqrt(1 + 4 * eta ** 4)
    assert abs(largest / predicted - 1) < 0.02

# Paraboloid outside which Rutherford's density holds within 10 percent.
limits = {}
for eta in (electron, positron):
    target = 1 + 0.1 * float(eta)
    limits[int(eta)] = brentq(
        lambda u: float(rutherford_ratio(eta, mp.mpf(u))) - target,
        20.0, 80.0, xtol=1e-8)
    for factor in (1.01, 1.2, 1.5, 2, 3, 5, 10, 30):
        u = mp.mpf(limits[int(eta)] * factor)
        assert abs(rutherford_ratio(eta, u) - 1) < 0.1

bohr = constants.physical_constants["Bohr radius"][0]
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
print("wave number k = %.3f 1/a0" % float(k))
print("kinetic energy = %.3f eV" % (float(k) ** 2 / 2 * hartree_ev))
print("Bohr radius a0 = %.5e m" % bohr)
for name, eta in (("electron", electron), ("positron", positron)):
    print("%s: eta = %.1f, Sommerfeld factor C2 = %.6f"
          % (name, float(eta), float(sommerfeld(eta))))
    for r in (2, 8):
        print("  partial-wave axis density at z = %d a0: %.6f"
              % (r, float(axis_sums[(int(eta), r)])))
print("densities relative to the incident beam (dimensionless)")
for name, eta in (("electron", electron), ("positron", positron)):
    print("%s: u, exact density, two-term density" % name)
    for text in ("0.01", "0.1", "1", "10", "40", "100"):
        u = mp.mpf(text)
        print("  %6s  %10.5f  %12.5f"
              % (text, float(density(eta, u)),
                 float(two_term_density(eta, u))))
print("electron: u, |I|, |S|, |I+S| (dimensionless)")
for text in ("1e-2", "1e-4", "1e-8"):
    u = mp.mpf(text)
    inc, sca = incident_part(electron, u), scattered_part(electron, u)
    print("  %5s  %8.4f  %8.4f  %8.4f"
          % (text, float(abs(inc)), float(abs(sca)), float(abs(inc + sca))))
print("electron: u, scattered density / Rutherford value")
for text in ("1", "10", "40", "100", "1000"):
    print("  %5s  %.5f"
          % (text, float(rutherford_ratio(electron, mp.mpf(text)))))
print("10 percent limit, electron: u = %.3f" % limits[-1])
print("10 percent limit, positron: u = %.3f" % limits[1])
print("electron paraboloid: z (m), radius (m), angle (rad)")
for z_metre in (1e-6, 1e-3, 1.0):
    length = limits[-1] * bohr / float(k)
    radius = math.sqrt(2 * z_metre * length + length ** 2)
    print("  %.0e  %.4e  %.4e"
          % (z_metre, radius, math.atan2(radius, z_metre)))
exit_distance = limits[-1] / (2 * float(k)
                              * math.sin(math.radians(0.5)) ** 2)
print("1 degree direction leaves it at r = %.4e a0" % exit_distance)
print("the same distance = %.3f micrometre" % (exit_distance * bohr * 1e6))
print("no test failed")
```

Running it gives:

```
wave number k = 1.000 1/a0
kinetic energy = 13.606 eV
Bohr radius a0 = 5.29177e-11 m
electron: eta = -1.0, Sommerfeld factor C2 = 6.294941
  partial-wave axis density at z = 2 a0: 6.294941
  partial-wave axis density at z = 8 a0: 6.294941
positron: eta = 1.0, Sommerfeld factor C2 = 0.011755
  partial-wave axis density at z = 2 a0: 0.011755
  partial-wave axis density at z = 8 a0: 0.011755
densities relative to the incident beam (dimensionless)
electron: u, exact density, two-term density
    0.01     6.16998    9865.68844
     0.1     5.12760      86.50737
       1     0.61057       1.93504
      10     0.85856       0.83444
      40     0.97090       0.96790
     100     0.98075       0.98030
positron: u, exact density, two-term density
    0.01     0.01199   10139.22986
     0.1     0.01429     112.46553
       1     0.05842       0.15533
      10     0.99280       0.99418
      40     0.95874       0.95944
     100     1.01273       1.01222
electron: u, |I|, |S|, |I+S| (dimensionless)
   1e-2    1.9534    1.6780    2.4839
   1e-4    3.4899    3.3435    2.5087
   1e-8    6.9968    6.9249    2.5090
electron: u, scattered density / Rutherford value
      1  0.15648
     10  0.69985
     40  0.90722
    100  0.96118
   1000  0.99601
10 percent limit, electron: u = 36.880
10 percent limit, positron: u = 42.871
electron paraboloid: z (m), radius (m), angle (rad)
  1e-06  6.2506e-08  6.2425e-02
  1e-03  1.9757e-06  1.9757e-03
  1e+00  6.2476e-05  6.2476e-05
1 degree direction leaves it at r = 2.4215e+05 a0
the same distance = 12.814 micrometre
no test failed
```
